# The Optical Theorem and Particle Conservation in Dilute Impurity Scattering: a program that tests the result

```python
"""
Result under test: for static, dilute impurities with Hermitian potential V,
    -2 Im T_kk = 2 pi sum_k' |T_k'k|^2 delta(e_k - e_k'),   T = V + V G0 T,
so the decay rate from the self-energy n_i T_kk equals the total rate of
scattering out of k, and the collision integral conserves particle number.
Symbols: n_i impurity density, G0 free retarded Green function, T_k'k the
amplitude k -> k', Gamma decay rate of the population, delta_l phase shifts,
kappa inverse screening length, a effective Bohr radius.
Lattice parts use hopping = 1; the In2O3 part uses nm and eV.
"""
import itertools
from math import comb
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

# ---------- 1. Density expansion: exact average over all ring configurations
L_RING, U_RING, Z_RING = 10, 1.5, -1.0 + 0.4j
sites = np.arange(L_RING)
hop = np.zeros((L_RING, L_RING))
hop[sites, (sites + 1) % L_RING] = -1.0
hop = hop + hop.T
occupation = np.array(list(itertools.product([0, 1], repeat=L_RING)))
matrices = (Z_RING * np.eye(L_RING) - hop)[None] \
    - U_RING * occupation[:, :, None] * np.eye(L_RING)[None]
greens = np.linalg.inv(matrices)
q_ring = 2 * np.pi * sites / L_RING
waves = np.exp(1j * np.outer(sites, q_ring)) / np.sqrt(L_RING)
greens_k = waves.conj().T @ greens @ waves
g_free = 1 / (Z_RING + 2 * np.cos(q_ring))
t_ring = U_RING / (1 - U_RING * g_free.mean())
k_idx, p_idx = 1, 4
impurity_count = occupation.sum(axis=1)
err_sigma, err_vertex = [], []
for c in (1e-3, 1e-4):
    weight = c**impurity_count * (1 - c)**(L_RING - impurity_count)
    g_avg = np.sum(weight * greens_k[:, k_idx, k_idx])
    sigma = 1 / g_free[k_idx] - 1 / g_avg
    err_sigma.append(abs(sigma / c - t_ring) / abs(t_ring))
    pair = np.sum(weight * abs(greens_k[:, p_idx, k_idx])**2)
    vertex = pair * L_RING / (c * abs(g_free[p_idx] * g_free[k_idx])**2)
    err_vertex.append(abs(vertex / abs(t_ring)**2 - 1))
assert err_sigma[1] < 5e-3 and err_vertex[1] < 1e-2
assert abs(err_sigma[0] / err_sigma[1] - 10) < 1
assert abs(err_vertex[0] / err_vertex[1] - 10) < 1
born_ring = U_RING + U_RING**2 * g_free.mean()
err_born_ring = abs(born_ring - t_ring) / abs(t_ring)
assert err_born_ring > 10 * err_sigma[0]
print("Ring: all impurity configurations averaged exactly")
print(f" |Sigma/c - T|/|T|, c=1e-3, 1e-4: {err_sigma[0]:.2e}, {err_sigma[1]:.2e}")
print(f" vertex error vs |T|^2, same c: {err_vertex[0]:.2e}, {err_vertex[1]:.2e}")
print(f" second-order Born error in Sigma/c: {err_born_ring:.3f}")

# ---------- 2. Square lattice, three-site impurity without time reversal
OMEGA, N_GRID, ETA = -3.0, 1500, 0.02
positions = np.array([[0, 0], [1, 0], [0, 1]])
v_imp = np.array([[1.5, 0.9 * np.exp(0.7j), 0.6 * np.exp(1.1j)],
                  [0, -1.0, 0.7 * np.exp(0.4j)],
                  [0, 0, 0.8]], dtype=complex)
v_imp[0, 2] = np.conj(v_imp[0, 2])
v_imp = v_imp + np.triu(v_imp, 1).conj().T
assert np.allclose(v_imp, v_imp.conj().T)
grid = 2 * np.pi * np.arange(N_GRID) / N_GRID
band = -2 * (np.cos(grid)[:, None] + np.cos(grid)[None, :])
one, cosine = np.ones(N_GRID), np.cos(grid)
g00 = g10 = g11 = 0
for j in range(1, 7):      # polynomial extrapolation of the broadening to zero
    factor = (-1)**(j + 1) * comb(6, j) / N_GRID**2
    resolvent = 1 / (OMEGA + 1j * j * ETA - band)
    g00 = g00 + factor * (one @ resolvent @ one)
    g10 = g10 + factor * (cosine @ resolvent @ one)
    g11 = g11 + factor * (cosine @ resolvent @ cosine)
g_loc = np.array([[g00, g10, g10], [g10, g00, g11], [g10, g11, g00]])

M_ANGLE = 240
theta = 2 * np.pi * np.arange(M_ANGLE) / M_ANGLE
ct, st = np.cos(theta), np.sin(theta)
radius = np.ones(M_ANGLE)
for _ in range(30):
    slope = 2 * (ct * np.sin(radius * ct) + st * np.sin(radius * st))
    radius -= (-2 * (np.cos(radius * ct) + np.cos(radius * st)) - OMEGA) / slope
slope = 2 * (ct * np.sin(radius * ct) + st * np.sin(radius * st))
shell = (2 * np.pi / M_ANGLE) * radius / slope / (2 * np.pi)**2
k_shell = np.stack([radius * ct, radius * st], axis=1)
phases = np.exp(1j * k_shell @ positions.T)


def on_shell(t_sites):
    """Matrix of amplitudes, first index final k', second index initial k."""
    return phases.conj() @ t_sites @ phases.T


def decay(t_sites):
    return -2 * np.diag(on_shell(t_sites)).imag


def out_rate(t_sites):
    return 2 * np.pi * shell @ abs(on_shell(t_sites))**2


t_sites = np.linalg.solve(np.eye(3) - v_imp @ g_loc, v_imp)
gamma_opt = decay(t_sites)
prob = abs(on_shell(t_sites))**2
scale = gamma_opt.mean()
err_out = np.max(abs(out_rate(t_sites) - gamma_opt)) / scale
err_in = np.max(abs(2 * np.pi * prob @ shell - gamma_opt)) / scale
asymmetry = np.max(abs(prob - prob.T)) / prob.max()
assert err_out < 1e-6 and err_in < 1e-6 and asymmetry > 0.01
f_test = 0.5 + 0.3 * np.cos(theta - 0.4) + 0.15 * np.sin(2 * theta)
collision = 2 * np.pi * prob @ (shell * f_test) - gamma_opt * f_test
loss_scale = shell @ (gamma_opt * f_test)
leak_exact = abs(shell @ collision) / loss_scale
assert leak_exact < 1e-6 and np.max(abs(collision)) > 0.01 * scale
born_prob = abs(on_shell(v_imp))**2
leak_mixed = (2 * np.pi * shell @ born_prob @ (shell * f_test)
              - loss_scale) / loss_scale
t_second = v_imp + v_imp @ g_loc @ v_imp
gamma_second = decay(t_second)
err_born_pair = np.max(abs(out_rate(v_imp) - gamma_second)) / gamma_second.mean()
err_truncated = np.max(abs(out_rate(t_second) - gamma_second)) / gamma_second.mean()
err_mixed = np.max(abs(out_rate(v_imp) - gamma_opt)) / scale
assert err_born_pair < 1e-6 and err_truncated > 0.01 and err_mixed > 0.01
absorb = 0.2
v_abs = v_imp - 1j * np.diag([absorb, 0, 0])
t_abs = np.linalg.solve(np.eye(3) - v_abs @ g_loc, v_abs)
psi_sites = (np.eye(3) + g_loc @ t_abs) @ phases.T
excess = decay(t_abs) - out_rate(t_abs)
assert np.max(abs(excess - 2 * absorb * abs(psi_sites[0])**2)) < 1e-6 * scale
print("Square lattice, energy -3 hopping, three-site impurity")
print(f" mean Gamma/n_i: {scale:.4f} hopping x cell")
print(f" optical theorem error, k->k' form: {err_out:.1e}")
print(f" optical theorem error, k'->k form: {err_in:.1e}")
print(f" max |W(k'k)-W(kk')|/max W: {asymmetry:.3f}")
print(f" particle leak / loss term, exact T: {leak_exact:.1e}")
print(f" same, Born gain with exact Gamma: {leak_mixed:+.3f}")
print(f" |V|^2 against second-order Im T, error: {err_born_pair:.1e}")
print(f" squared truncated T, max mismatch: {err_truncated:.3f}")
print(f" absorber: mean excess/mean Gamma: {excess.mean()/decay(t_abs).mean():.3f}")

# ---------- 3. Screened donors in degenerate In2O3 (rough typical parameters)
HB2 = sc.hbar**2 / sc.m_e / sc.e * 1e18            # hbar^2/m_e, eV nm^2
COUL = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9     # e^2/(4 pi eps0), eV nm
MASS, EPS_R, DENS, TEMP, MU_LATTICE = 0.25, 9.0, 0.1, 300.0, 200.0
LMAX, R_MAX, STEP = 20, 18.0, 0.006


def screening(mass):
    k_f = (3 * np.pi**2 * DENS)**(1 / 3)
    bohr = HB2 * EPS_R / (mass * COUL)
    return k_f, bohr, np.sqrt(4 * k_f / (np.pi * bohr))


def phase_shifts(k, bohr, kap, charge=1.0, h=STEP):
    """Numerov integration for the potential -charge*(2/bohr)*exp(-kap r)/r."""
    k = np.atleast_1d(k)[:, None]
    ell = np.arange(LMAX + 1)[None, :]
    s = 2 * charge / bohr
    last, gap = int(round(R_MAX / h)), int(round(0.5 / h))
    c1 = -s / (2 * ell + 2)
    c2 = (-s * c1 + s * kap - k**2) / (2 * (2 * ell + 3))
    first = np.maximum(2, 3 * ell)                 # series used up to here
    centrifugal = ell * (ell + 1.0)

    def series(x):
        return x**(ell + 1.0) * (1 + c1 * x + c2 * x * x)

    def curvature(x):
        return centrifugal / x**2 - (s * np.exp(-kap * x) / x + k**2)

    g_now = curvature(2 * h)
    u_now = series(2 * h)
    y_old = (1 - h * h * curvature(h) / 12) * series(h)
    y_now = (1 - h * h * g_now / 12) * u_now
    u_inner = None
    for n in range(3, last + 1):
        y_new = 2 * y_now - y_old + h * h * g_now * u_now
        g_now = curvature(n * h)
        metric = 1 - h * h * g_now / 12
        u_now = y_new / metric
        if n <= 3 * LMAX:
            u_now = np.where(n <= first, series(n * h), u_now)
            y_new = metric * u_now
        y_old, y_now = y_now, y_new
        if n == last - gap:
            u_inner = u_now
    x1, x2 = k * (last - gap) * h, k * last * h
    j1, j2 = x1 * spherical_jn(ell, x1), x2 * spherical_jn(ell, x2)
    n1, n2 = x1 * spherical_yn(ell, x1), x2 * spherical_yn(ell, x2)
    return np.arctan((u_now * j1 - u_inner * j2) / (u_now * n1 - u_inner * n2))


def sigma_total(k, delta):
    ell = np.arange(delta.shape[1])
    return 4 * np.pi / k**2 * np.sum((2 * ell + 1) * np.sin(delta)**2, axis=1)


def sigma_transport(k, delta):
    ell = np.arange(delta.shape[1] - 1)
    return 4 * np.pi / k**2 * np.sum(
        (ell + 1) * np.sin(delta[:, :-1] - delta[:, 1:])**2, axis=1)


def mobility(k, sig_tr):
    """e tau/m in cm^2/Vs, with 1/tau = n_i v sigma_tr."""
    return sc.e / sc.hbar / (DENS * k * sig_tr * 1e18) * 1e4


k_f, bohr, kappa = screening(MASS)
e_f = HB2 * k_f**2 / (2 * MASS)
delta = phase_shifts(k_f, bohr, kappa)
ramp = [phase_shifts(k_f, bohr, kappa, c)[0, 0] for c in (0.25, 0.5, 0.75)]
ramp_steps = np.diff([0.0] + ramp + [delta[0, 0]])
assert np.all(ramp_steps > 0) and np.all(ramp_steps < 0.8)
sig = sigma_total(k_f, delta)[0]
sig_tr = sigma_transport(k_f, delta)[0]
mu_exact = mobility(k_f, sig_tr)


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return 0.5 * (b - a) * x + 0.5 * (a + b), 0.5 * (b - a) * w


# Independent road: momentum-space integral equation for the complex T_l
P_MAX, L_LS = 40.0, 12
panels = [gauss(0, 2 * k_f, 32), gauss(2 * k_f, 8 * k_f, 24),
          gauss(8 * k_f, P_MAX, 28)]
p = np.concatenate([a for a, _ in panels])
wp = np.concatenate([b for _, b in panels])
edges = np.linspace(0, R_MAX, 81)
r_parts = [gauss(edges[i], edges[i + 1], 30) for i in range(80)]
r = np.concatenate([a for a, _ in r_parts])
wr = np.concatenate([b for _, b in r_parts])
p_all = np.append(p, k_f)
pole = wp / (k_f**2 - p**2)
log_term = np.log((P_MAX + k_f) / (P_MAX - k_f)) / (2 * k_f)
t_l, v_l = [], []
for ell in range(L_LS + 1):
    bessel = spherical_jn(ell, np.outer(p_all, r))
    v_mat = -(2 / bohr) * (bessel * (wr * r * np.exp(-kappa * r))) @ bessel.T
    kernel = np.append(pole * p**2, k_f**2 * (
        log_term - 1j * np.pi / (2 * k_f) - pole.sum())) * 2 / np.pi
    solution = np.linalg.solve(np.eye(len(p_all)) - v_mat * kernel, v_mat[:, -1])
    t_l.append(solution[-1])
    v_l.append(v_mat[-1, -1])
t_l, v_l = np.array(t_l), np.array(v_l)
d_l = delta[0, :L_LS + 1]
err_tl = np.max(abs(t_l + np.exp(1j * d_l) * np.sin(d_l) / k_f))
assert err_tl < 5e-5
degeneracy = 2 * np.arange(L_LS + 1) + 1
prefactor = 2 * np.pi * HB2 / MASS
gamma_self = -2 * DENS * prefactor * np.sum(degeneracy * t_l.imag)
gamma_out = DENS * HB2 * k_f / MASS * sig
assert abs(gamma_self / gamma_out - 1) < 2e-4
shift_beyond = DENS * prefactor * np.sum(degeneracy * (t_l.real - v_l))
x_ang, w_ang = gauss(-1, 1, 80)
amplitude = -sum(degeneracy[i] * t_l[i] * eval_legendre(i, x_ang)
                 for i in range(L_LS + 1))
sig_tr_angle = 2 * np.pi * np.sum(w_ang * (1 - x_ang) * abs(amplitude)**2)
assert abs(sig_tr_angle / sig_tr - 1) < 5e-4

# Born approximation
born_diff = (2 / bohr)**2 / (kappa**2 + 2 * k_f**2 * (1 - x_ang))**2
sig_born = 4 * np.pi * (2 / bohr)**2 / (kappa**2 * (kappa**2 + 4 * k_f**2))
assert abs(2 * np.pi * np.sum(w_ang * born_diff) / sig_born - 1) < 1e-8
mu_born = mobility(k_f, 2 * np.pi * np.sum(w_ang * (1 - x_ang) * born_diff))
gamma_born = DENS * HB2 * k_f / MASS * sig_born
delta_rep = phase_shifts(k_f, bohr, kappa, charge=-1.0)
mu_repulsive = mobility(k_f, sigma_transport(k_f, delta_rep)[0])

# Convergence
delta_fine = phase_shifts(k_f, bohr, kappa, h=STEP / 2)
shift_step = mobility(k_f, sigma_transport(k_f, delta_fine)[0]) - mu_exact
shift_l = mobility(k_f, sigma_transport(k_f, delta[:, :13])[0]) - mu_exact
assert abs(shift_step) < 1e-3 * mu_exact and abs(shift_l) < 1e-3 * mu_exact

# Sizes of neglected effects
kt = sc.k * TEMP / sc.e
energy, w_e = gauss(max(0.005, e_f - 12 * kt), e_f + 14 * kt, 48)


def thermal_weight(mu_chem):
    return w_e * energy**1.5 / (4 * kt * np.cosh((energy - mu_chem) / (2 * kt))**2)


mu_chem = brentq(lambda m: thermal_weight(m).sum() - e_f**1.5, 0.7 * e_f, 1.2 * e_f)
k_e = np.sqrt(2 * MASS * energy / HB2)
mu_e = mobility(k_e, sigma_transport(k_e, phase_shifts(k_e, bohr, kappa)))
mu_thermal = np.sum(thermal_weight(mu_chem) * mu_e) / thermal_weight(mu_chem).sum()


def friedel(kap):
    d = phase_shifts(k_f, bohr, kap)[0]
    return 2 / np.pi * np.sum((2 * np.arange(LMAX + 1) + 1) * d)


friedel_tf = friedel(kappa)
kappa_fr = brentq(lambda q: friedel(q) - 1, kappa, 3 * kappa, xtol=1e-6)
mu_friedel = mobility(k_f, sigma_transport(
    k_f, phase_shifts(k_f, bohr, kappa_fr))[0])
mu_mass = []
for mass in (0.20, 0.30):
    kk, bb, qq = screening(mass)
    mu_mass.append(mobility(kk, sigma_transport(kk, phase_shifts(kk, bb, qq))[0]))
mu_with_lattice = 1 / (1 / mu_exact + 1 / MU_LATTICE)

print("In2O3, rough inputs; donor density = carrier density")
print(f" mass {MASS:.2f} m_e, permittivity {EPS_R:.1f}, density {DENS*1e21:.1e} cm^-3")
print(f" k_F: {k_f:.4f} 1/nm")
print(f" E_F: {e_f:.4f} eV")
print(f" effective Bohr radius: {bohr:.4f} nm")
print(f" screening length: {1/kappa:.4f} nm")
print(" delta_0..delta_3: " + ", ".join(f"{d:.4f}" for d in delta[0, :4]) + " rad")
print(f" T_l, two methods, max difference: {err_tl:.1e} nm")
print(f" total cross section: {sig:.4f} nm^2; Born {sig_born:.4f} nm^2")
print(f" transport cross section: {sig_tr:.4f} nm^2")
print(f" hbar Gamma from Im T: {gamma_self*1e3:.3f} meV")
print(f" hbar x out-rate from phase shifts: {gamma_out*1e3:.3f} meV")
print(f" Gamma: {gamma_self*sc.e/sc.hbar*1e-12:.2f} 1/ps")
print(f" Born hbar x out-rate: {gamma_born*1e3:.3f} meV")
print(f" mixed scheme, (Born gain-loss)/loss: {gamma_born/gamma_self-1:+.4f}")
print(f" mobility, exact T: {mu_exact:.2f} cm^2/Vs")
print(f" mobility, Born: {mu_born:.2f} cm^2/Vs")
print(f" mobility, repulsive centre, exact T: {mu_repulsive:.2f} cm^2/Vs")
print(f" shift, half radial step: {shift_step:+.1e} cm^2/Vs")
print(f" shift, l up to 12 not {LMAX}: {shift_l:+.1e} cm^2/Vs")
print("Sizes of neglected effects")
print(f" k_F x mean free path: {k_f/(DENS*sig):.2f}")
print(f" hbar Gamma/E_F: {gamma_self/e_f:.3f}")
print(f" n_i x (screening length)^3: {DENS/kappa**3:.3f}")
print(f" level shift beyond first order in V: {shift_beyond*1e3:+.2f} meV")
print(f" kT/E_F at {TEMP:.0f} K: {kt/e_f:.3f}")
print(f" mobility with thermal smearing: {mu_thermal:.2f} cm^2/Vs")
print(f" Friedel sum, should be 1: {friedel_tf:.4f}")
print(f" Friedel-corrected length: {1/kappa_fr:.4f} nm")
print(f" mobility with that length: {mu_friedel:.2f} cm^2/Vs")
print(f" mobility, mass 0.20 / 0.30 m_e: {mu_mass[0]:.2f} / {mu_mass[1]:.2f} cm^2/Vs")
print(f" rough lattice-limited mobility (input): {MU_LATTICE:.0f} cm^2/Vs")
print(f" mobility with lattice scattering: {mu_with_lattice:.1f} cm^2/Vs")
print("finished without a failed check")
```

Output:

```
Ring: all impurity configurations averaged exactly
 |Sigma/c - T|/|T|, c=1e-3, 1e-4: 8.81e-04, 8.83e-05
 vertex error vs |T|^2, same c: 3.32e-03, 3.32e-04
 second-order Born error in Sigma/c: 0.593
Square lattice, energy -3 hopping, three-site impurity
 mean Gamma/n_i: 3.4412 hopping x cell
 optical theorem error, k->k' form: 1.4e-08
 optical theorem error, k'->k form: 1.4e-08
 max |W(k'k)-W(kk')|/max W: 0.596
 particle leak / loss term, exact T: 1.0e-08
 same, Born gain with exact Gamma: +1.557
 |V|^2 against second-order Im T, error: 1.2e-08
 squared truncated T, max mismatch: 0.784
 absorber: mean excess/mean Gamma: 0.034
In2O3, rough inputs; donor density = carrier density
 mass 0.25 m_e, permittivity 9.0, density 1.0e+20 cm^-3
 k_F: 1.4360 1/nm
 E_F: 0.3142 eV
 effective Bohr radius: 1.9050 nm
 screening length: 1.0208 nm
 delta_0..delta_3: 0.4604, 0.1531, 0.0614, 0.0267 rad
 T_l, two methods, max difference: 8.4e-06 nm
 total cross section: 1.7842 nm^2; Born 1.5674 nm^2
 transport cross section: 0.6887 nm^2
 hbar Gamma from Im T: 78.088 meV
 hbar x out-rate from phase shifts: 78.091 meV
 Gamma: 118.64 1/ps
 Born hbar x out-rate: 68.600 meV
 mixed scheme, (Born gain-loss)/loss: -0.1215
 mobility, exact T: 153.63 cm^2/Vs
 mobility, Born: 190.30 cm^2/Vs
 mobility, repulsive centre, exact T: 251.98 cm^2/Vs
 shift, half radial step: +5.2e-07 cm^2/Vs
 shift, l up to 12 not 20: +7.4e-06 cm^2/Vs
Sizes of neglected effects
 k_F x mean free path: 8.05
 hbar Gamma/E_F: 0.248
 n_i x (screening length)^3: 0.106
 level shift beyond first order in V: -2.46 meV
 kT/E_F at 300 K: 0.082
 mobility with thermal smearing: 158.52 cm^2/Vs
 Friedel sum, should be 1: 1.0565
 Friedel-corrected length: 0.9924 nm
 mobility with that length: 158.09 cm^2/Vs
 mobility, mass 0.20 / 0.30 m_e: 222.01 / 113.79 cm^2/Vs
 rough lattice-limited mobility (input): 200 cm^2/Vs
 mobility with lattice scattering: 86.9 cm^2/Vs
finished without a failed check
```
